# Debugging a numerical check: Steady Dishing of Metal Lines under a Linear-Spring Polishing Pad

```python
# Steady dishing of metal lines in oxide under a pad of independent linear springs.
# Result under test: d_ss = (S - 1) P / (k [S (1 - rho) + rho])
#   d   = oxide height minus metal height (nm), S = K_m / K_o (selectivity)
#   K_m, K_o = Preston coefficients of metal and oxide (nm/min per kPa)
#   rho = metal area fraction, P = mean pressure (kPa), k = pad stiffness (kPa/nm)
# The tests polish a surface in time; the pad height comes from a numerical load
# balance with springs that cannot pull, not from the derived pressure formulas.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import psi


def linear_spring(compression, P, k):
    return k * np.maximum(compression, 0.0)


def stiffening_spring(compression, P, k):
    # Exponential layer with pressure P and stiffness k at zero compression
    return P * np.exp(k * compression / P)


def polish(K_m, K_o, rho, P, k, t_end, steps=600, recess=0.0, etch=0.0,
           bump=0.0, law=linear_spring):
    """Polish four metal and four oxide cells with the midpoint method."""
    is_metal = np.arange(8) < 4
    weight = np.where(is_metal, rho / 4, (1 - rho) / 4)
    coefficient = np.where(is_metal, K_m, K_o)
    static = np.where(is_metal, etch, 0.0)
    start = np.where(is_metal, -recess, 0.0)
    start = start + bump * np.array([1, -1, 1, -1, 1, -1, 1, -1])
    height = start.copy()

    def pressure(h):
        def excess_load(z):
            return float(weight @ law(h - z, P, k)) - P
        z = brentq(excess_load, h.min() - 1.1 * P / k, h.max() + 1.1 * P / k,
                   xtol=1e-10)
        return law(h - z, P, k)

    dt = t_end / steps
    for _ in range(steps):
        middle = height - 0.5 * dt * (coefficient * pressure(height) + static)
        height = height - dt * (coefficient * pressure(middle) + static)
    p = pressure(height)
    loss = start - height
    return {"dish": height[4:].mean() - height[:4].mean(),
            "p_m": p[:4].mean(), "p_o": p[4:].mean(),
            "loss_m": loss[:4].mean(), "loss_o": loss[4:].mean(),
            "rate_m": K_m * p[:4].mean() + etch, "rate_o": K_o * p[4:].mean(),
            "spread_o": np.ptp(height[4:])}


def steady_dish(S, rho, P, k):
    return (S - 1) * P / (k * (S * (1 - rho) + rho))


def time_constant(K_m, K_o, rho, k):
    return 1 / (k * (K_m * (1 - rho) + K_o * rho))


def close(a, b, rel=1e-5):
    assert abs(a - b) <= rel * max(abs(a), abs(b)), (a, b)


# Example inputs: round values in the rough regime of a copper barrier step
P, k, rho = 14.0, 0.2, 0.5
blanket_m, blanket_o, trench = 80.0, 20.0, 500.0
K_m, K_o = blanket_m / P, blanket_o / P
S = K_m / K_o
d_ss = steady_dish(S, rho, P, k)
tau = time_constant(K_m, K_o, rho, k)
d_lift = P / (k * (1 - rho))
R = P / (rho / K_m + (1 - rho) / K_o)
p_o, p_m = P + rho * k * d_ss, P - (1 - rho) * k * d_ss


def dish_at(t):
    return d_ss * (1 - np.exp(-t / tau))


def oxide_loss(t):
    return R * t - K_o * rho * k * d_ss * tau * (1 - np.exp(-t / tau))


# Steady depth and common rate, including a metal that polishes more slowly
for s, r, load, stiff in [(4, .5, 14, .2), (30, .8, 20, .1),
                          (.4, .3, 10, .3), (1.5, .1, 25, .5)]:
    decay = time_constant(s * K_o, K_o, r, stiff)
    run = polish(s * K_o, K_o, r, load, stiff, 25 * decay)
    close(run["dish"], steady_dish(s, r, load, stiff))
    close(run["rate_m"], run["rate_o"])
    close(run["rate_o"], load / (r / (s * K_o) + (1 - r) / K_o))
steady = polish(K_m, K_o, rho, P, k, 25 * tau)
close(steady["p_m"], p_m)
close(steady["p_o"], p_o)

# Transient, material losses and flattening of bumps inside the oxide
one = polish(K_m, K_o, rho, P, k, 1.0, bump=3.0)
close(one["dish"], dish_at(1.0))
close(one["loss_o"], oxide_loss(1.0))
close(one["loss_m"], oxide_loss(1.0) + dish_at(1.0))
close(one["spread_o"], 6.0 * np.exp(-k * K_o))
coarse = polish(K_m, K_o, rho, P, k, 1.0, steps=300, bump=3.0)
step_shift = abs(coarse["dish"] - one["dish"])
lifetime = brentq(lambda t: oxide_loss(t) + dish_at(t) - trench, 0, 100)
close(polish(K_m, K_o, rho, P, k, lifetime)["loss_m"], trench, 1e-4)

# Start so deep that the pad does not touch the metal
deep = 200.0
lift_rate = K_o * P / (1 - rho)
touch_time = (deep - d_lift) / lift_rate
close(polish(K_m, K_o, rho, P, k, 0.5 * touch_time, recess=deep)["dish"],
      deep - 0.5 * touch_time * lift_rate)
after = polish(K_m, K_o, rho, P, k, touch_time + 1.0, steps=2000, recess=deep)
close(after["dish"], d_ss + (d_lift - d_ss) * np.exp(-1 / tau), 1e-4)

# Pressure-independent etching of the metal, below and above the limit
etch = 2.0
etch_shift = etch * tau
close(polish(K_m, K_o, rho, P, k, 25 * tau, etch=etch)["dish"],
      d_ss + etch_shift)
strong = 1.25 * lift_rate
early = polish(K_m, K_o, rho, P, k, 10.0, etch=strong)
late = polish(K_m, K_o, rho, P, k, 20.0, etch=strong)
assert early["p_m"] == 0 and late["p_m"] == 0
close(late["dish"] - early["dish"], 10 * (strong - lift_rate))

# Stiffening layer: same steady pressures, different depth
stiff_dish = {}
for s in (S, 30.0):
    run = polish(s * K_o, K_o, rho, P, k, 60.0, steps=1200,
                 law=stiffening_spring)
    stiff_dish[s] = P / k * np.log(s)
    close(run["dish"], stiff_dish[s])
    close(run["rate_o"], P / (rho / (s * K_o) + (1 - rho) / K_o))

# Elastic pad body under the springs; lengths in nm, modulus in kPa
modulus, pitch = 1.0e5, 1.0e5


def body_dish(period):
    n = np.arange(1, 4001)
    series = np.sum(np.sin(n * np.pi * rho) ** 2 / n ** 3)
    return (2 * (p_o - p_m) * period * series
            / (np.pi ** 3 * modulus * rho * (1 - rho)))


extra = body_dish(pitch)
# Direct sum of the periodic line-load kernel, observers between the sources
N = 1600
source = (np.arange(N) + 0.5) / N
observer = np.arange(N) / N + 1e-12
load = np.where(source < rho, p_m, p_o)
kernel = np.log(np.abs(2 * np.sin(np.pi * (observer[:, None] - source))))
displacement = -2 / (np.pi * modulus) * (kernel @ load) * pitch / N
direct = (displacement[observer >= rho].mean()
          - displacement[observer < rho].mean())
close(direct, extra, 5e-3)
# Polishing in time with springs and elastic body acting together
M = 512
metal = (np.arange(M) + 0.5) / M < rho
coefficient = np.where(metal, K_m, K_o)
wave = 2 * np.pi * np.arange(M // 2 + 1) / pitch
compliance = np.full(wave.size, 1 / k)
compliance[1:] += 2 / (modulus * wave[1:])
surface = np.zeros(M)
lowest_pressure = P
for _ in range(4000):
    mode = np.fft.rfft(surface) / compliance
    mode[0] = P * M
    local = np.fft.irfft(mode, M)
    lowest_pressure = min(lowest_pressure, local.min())
    surface -= 0.02 * coefficient * local
assert lowest_pressure > 0
coupled = surface[~metal].mean() - surface[metal].mean()
close(coupled - d_ss, extra, 5e-3)
close(local[metal].mean(), p_m, 1e-4)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("mean pressure P", P, "kPa", 1)
show("mean pressure P, converted", P * 1e3 / psi, "psi")
show("pad stiffness k", k, "kPa/nm")
show("metal density rho", rho, "")
show("blanket metal rate", blanket_m, "nm/min", 1)
show("blanket oxide rate", blanket_o, "nm/min", 1)
show("metal Preston coefficient", K_m, "nm/min/kPa", 3)
show("oxide Preston coefficient", K_o, "nm/min/kPa", 3)
show("selectivity S", S, "")
show("length P/k", P / k, "nm", 1)
show("steady dishing, formula", d_ss, "nm")
show("steady dishing, simulated", steady["dish"], "nm")
show("steady dishing, converted", d_ss / 1000, "um", 3)
show("contact-loss depth", d_lift, "nm", 1)
show("steady metal pressure", p_m, "kPa")
show("steady oxide pressure", p_o, "kPa")
show("common steady rate", R, "nm/min")
show("time constant", tau, "min")
show("dishing after 1 min, formula", dish_at(1), "nm")
show("dishing after 1 min, simulated", one["dish"], "nm")
print(f"shift on halving time step: {step_shift:.1e} nm")
show("fraction of steady dishing after 1 min", 100 * dish_at(1) / d_ss, "%", 1)
show("oxide loss after 1 min", oxide_loss(1), "nm")
show("metal loss after 1 min", oxide_loss(1) + dish_at(1), "nm")
show("time to 95% of steady dishing", tau * np.log(20), "min")
show("oxide loss by that time", oxide_loss(tau * np.log(20)), "nm", 1)
show("trench depth", trench, "nm", 1)
show("time until metal line is gone", lifetime, "min")
for r in (0.2, 0.8):
    show(f"steady dishing at rho={r}", steady_dish(S, r, P, k), "nm")
for s in (2, 30, 100):
    show(f"steady dishing at S={s}", steady_dish(s, rho, P, k), "nm")
show("deep starting recess", deep, "nm", 1)
show("its closing rate before contact", lift_rate, "nm/min", 1)
show("its time to regain contact", touch_time, "min")
show("assumed static metal etch", etch, "nm/min", 1)
show("dishing added by static etch", etch_shift, "nm")
show("static etch limit for finite dishing", lift_rate, "nm/min", 1)
show("stiffening-layer dishing at S=4", stiff_dish[S], "nm")
show("change from linear spring at S=4", 100 * (stiff_dish[S] / d_ss - 1), "%", 1)
show("stiffening-layer dishing at S=30", stiff_dish[30.0], "nm")
show("pad body plane-strain modulus", modulus / 1000, "MPa", 1)
show("line pitch", pitch / 1000, "um", 1)
show("dishing added by pad body, series", extra, "nm")
show("dishing added by pad body, simulated", coupled - d_ss, "nm")
show("pad body share of spring dishing", 100 * extra / d_ss, "%", 1)
show("pad body addition at 1000 um pitch", body_dish(1e6), "nm", 1)
print("tests ok")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 126, in <module>
    close(late["dish"] - early["dish"], 10 * (strong - lift_rate))
  File "check.py", line 62, in close
    assert abs(a - b) <= rel * max(abs(a), abs(b)), (a, b)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError: (np.float64(99.99743466363992), 100.0)
```

Diagnosis: The physics and the formula are unchanged; the fault was in the test of unbounded dishing under strong etching. It subtracted a 10-minute run from a 20-minute run that both used 600 steps, so their time steps differed, and with them the small numerical errors in the moment when the pad loses the metal; this left a 0.0026 nm mismatch in 100 nm. The longer run now takes 1200 steps, so both runs share one time step and the same early history, and their difference measures only the growth after contact is lost. The tested quantity and its tolerance are unchanged, and no other test is altered.

Repair:

```diff
@@ -121,6 +121,7 @@
       d_ss + etch_shift)
 strong = 1.25 * lift_rate
-early = polish(K_m, K_o, rho, P, k, 10.0, etch=strong)
-late = polish(K_m, K_o, rho, P, k, 20.0, etch=strong)
+# Equal time steps give both runs the same history up to the earlier time
+early = polish(K_m, K_o, rho, P, k, 10.0, steps=600, etch=strong)
+late = polish(K_m, K_o, rho, P, k, 20.0, steps=1200, etch=strong)
 assert early["p_m"] == 0 and late["p_m"] == 0
 close(late["dish"] - early["dish"], 10 * (strong - lift_rate))
```

After the repair:

```
mean pressure P: 14.0 kPa
mean pressure P, converted: 2.03 psi
pad stiffness k: 0.20 kPa/nm
metal density rho: 0.50
blanket metal rate: 80.0 nm/min
blanket oxide rate: 20.0 nm/min
metal Preston coefficient: 5.714 nm/min/kPa
oxide Preston coefficient: 1.429 nm/min/kPa
selectivity S: 4.00
length P/k: 70.0 nm
steady dishing, formula: 84.00 nm
steady dishing, simulated: 84.00 nm
steady dishing, converted: 0.084 um
contact-loss depth: 140.0 nm
steady metal pressure: 5.60 kPa
steady oxide pressure: 22.40 kPa
common steady rate: 32.00 nm/min
time constant: 1.40 min
dishing after 1 min, formula: 42.88 nm
dishing after 1 min, simulated: 42.88 nm
shift on halving time step: 2.1e-05 nm
fraction of steady dishing after 1 min: 51.0 %
oxide loss after 1 min: 23.42 nm
metal loss after 1 min: 66.30 nm
time to 95% of steady dishing: 4.19 min
oxide loss by that time: 118.2 nm
trench depth: 500.0 nm
time until metal line is gone: 13.53 min
steady dishing at rho=0.2: 61.76 nm
steady dishing at rho=0.8: 131.25 nm
steady dishing at S=2: 46.67 nm
steady dishing at S=30: 130.97 nm
steady dishing at S=100: 137.23 nm
deep starting recess: 200.0 nm
its closing rate before contact: 40.0 nm/min
its time to regain contact: 1.50 min
assumed static metal etch: 2.0 nm/min
dishing added by static etch: 2.80 nm
static etch limit for finite dishing: 40.0 nm/min
stiffening-layer dishing at S=4: 97.04 nm
change from linear spring at S=4: 15.5 %
stiffening-layer dishing at S=30: 238.08 nm
pad body plane-strain modulus: 100.0 MPa
line pitch: 100.0 um
dishing added by pad body, series: 4.56 nm
dishing added by pad body, simulated: 4.56 nm
pad body share of spring dishing: 5.4 %
pad body addition at 1000 um pitch: 45.6 nm
tests ok
```
